**Seeded reversal of an exactly aligned perpendicular macrospin**

The program examines the effective initial angle $a\sin\beta/\sqrt{H_K^2+a^2\cos^2\beta}$, which approaches $a\sin\beta/H_K$ when $a\ll H_K$. Here $a$ is the damping-like torque field, $\beta$ the polarizer tilt and $H_K$ the anisotropy field, written `B_K` in the code. It asserts that seeds extracted from the full nonlinear equation agree with the formula within 0.2% for four damping values, and equally well with its generalized forms for a field-like torque and for a nonzero start. Further assertions cover the complex growth rate, the subthreshold state, the loss of seed under a linear current ramp, and the time to reach the equator at three tilts. For the example cell the formula gives a seed of 0.0072 rad, and the equator time is 4.05 ns both from the closed form and from integration. A collinear polarizer started at the seed angle gives the same time to within about 1 ps. The output also shows a thermal rms angle of 0.149 rad at 300 K, about 21 times the tilt seed, so the deterministic delay does not describe a warm cell.

## Check in Python

```python
"""Seeded reversal of an exactly aligned perpendicular macrospin.

Result under test: for a polarizer p = (sin(beta), 0, -cos(beta)) and a spin
starting exactly at +z, the small-angle motion approaches seed*exp(sigma*t)
after a few growth times, with
    seed = a*sin(beta)/sqrt(B_K^2 + a^2*cos(beta)^2)  ~  a*sin(beta)/B_K
when a << B_K.  Symbols: B_K anisotropy field, a damping-like torque field,
b field-like torque field, alpha damping, beta polarizer tilt, sigma growth rate,
overdrive = a*cos(beta)/(alpha*B_K).
Integrations use fields in units of B_K and time tau = gamma*B_K*t.
"""
import numpy as np
from math import sin, cos, sqrt, log, exp, pi, radians, degrees
from scipy import constants as const
from scipy.integrate import solve_ivp, quad


def cross(v, w):
    return (v[1]*w[2] - v[2]*w[1], v[2]*w[0] - v[0]*w[2], v[0]*w[1] - v[1]*w[0])


def bare_torque(m, a, b, beta):
    """Precession and spin torque, before the damping term is solved for."""
    p = (sin(beta), 0.0, -cos(beta))
    field = (b*p[0], 0.0, m[2] + b*p[2])
    precession = cross(m, field)
    spin = cross(m, cross(p, m))
    return tuple(-precession[k] + a*spin[k] for k in range(3))


def velocity(tau, m, a, b, alpha, beta, rise=0.0):
    ramp = min(1.0, tau/rise) if rise > 0 else 1.0
    m = (float(m[0]), float(m[1]), float(m[2]))
    torque = bare_torque(m, a*ramp, b*ramp, beta)
    turned = cross(m, torque)
    return [(torque[k] + alpha*turned[k])/(1 + alpha**2) for k in range(3)]


def equator(tau, m, *args):
    return m[2]


equator.terminal = True


def integrate(u0, a, b, alpha, beta, tau_end, rise=0.0, stop=False, times=None):
    start = [u0.real, u0.imag, sqrt(1 - abs(u0)**2)]
    return solve_ivp(velocity, (0, tau_end), start, method="DOP853", rtol=1e-9,
                     atol=1e-13, args=(a, b, alpha, beta, rise), t_eval=times,
                     events=equator if stop else None)


def rate(a, b, alpha, beta):
    return (1 + 1j*alpha)/(1 + alpha**2)*(a*cos(beta) + 1j*(1 - b*cos(beta)))


def fixed_point(a, b, beta):
    return -sin(beta)*(a - 1j*b)/(a*cos(beta) + 1j*(1 - b*cos(beta)))


def equator_time(seed, overdrive, alpha):
    """Reduced time from the seed angle to m_z = 0, small-seed closed form."""
    bracket = log(1/seed)/(overdrive - 1)
    bracket += (overdrive*log(2) + log((overdrive - 1)/overdrive))/(overdrive**2 - 1)
    return (1 + alpha**2)/alpha*bracket


# The explicit velocity must solve the implicit Gilbert equation.
rng = np.random.default_rng(4)
for _ in range(5):
    m = rng.normal(size=3)
    m /= np.linalg.norm(m)
    v = np.array(velocity(0, m, 0.3, 0.1, 0.2, 0.4))
    implicit = np.array(bare_torque(m, 0.3, 0.1, 0.4)) + 0.2*np.cross(m, v)
    assert np.allclose(v, implicit, atol=1e-13)

# Without tilt the aligned spin feels no torque; with tilt it does.
assert np.linalg.norm(velocity(0, [0, 0, 1], 0.3, 0.1, 0.02, 0.0)) == 0
assert np.linalg.norm(velocity(0, [0, 0, 1], 0.3, 0.1, 0.02, 0.1)) > 0.01


# Complex growth rate from finite differences of the full equation.
def complex_velocity(u, args):
    v = velocity(0, [u.real, u.imag, sqrt(1 - abs(u)**2)], *args)
    return v[0] + 1j*v[1]


args = (0.3, 0.1, 0.2, 0.4)
step = 1e-5
for direction in (1, 1j):
    slope = complex_velocity(step*direction, args) - complex_velocity(-step*direction, args)
    assert abs(slope/(2*step) - rate(*args)*direction) < 1e-8


# Seed extracted from the full equation by removing the exponential growth.
def measured_seed(a, b, alpha, beta, u0=0j):
    sigma = rate(a, b, alpha, beta).real
    tau_end = 8/sigma
    final = integrate(u0, a, b, alpha, beta, tau_end).y[:, -1]
    return abs(final[0] + 1j*final[1])*exp(-8)


tiny = 1e-5
print("Seed / (a sin(beta)/B_K) at overdrive 2, tilt 1e-5 rad:")
for alpha in (0.005, 0.02, 0.1, 0.5):
    a = 2*alpha/cos(tiny)
    found = measured_seed(a, 0, alpha, tiny)
    predicted = abs(fixed_point(a, 0, tiny))
    assert abs(found/predicted - 1) < 2e-3
    print(f"  alpha {alpha:5.3f}: integrated {found/(a*sin(tiny)):.4f}, "
          f"formula {predicted/(a*sin(tiny)):.4f}")
a, b, alpha = 0.08, 0.04, 0.02
found = measured_seed(a, b, alpha, tiny)
assert abs(found/abs(fixed_point(a, b, tiny)) - 1) < 2e-3
u0 = (3 - 5j)*1e-7
found = measured_seed(a, 0, alpha, tiny, u0)
assert abs(found/abs(u0 - fixed_point(a, 0, tiny)) - 1) < 2e-3

# A linear current ramp weakens the seed; corrections are of order a.
alpha, a = 0.005, 0.01
print("Seed with linear ramp / seed with sudden step, alpha 0.005:")
for rise in (pi/2, pi, 1.5*pi):
    tau_end = 8/(a - alpha)
    final = integrate(0j, a, 0, alpha, tiny, tau_end, rise=rise).y[:, -1]
    growth = (a*(tau_end - rise/2) - alpha*tau_end)/(1 + alpha**2)
    found = abs(final[0] + 1j*final[1])*exp(-growth)/abs(fixed_point(a, 0, tiny))
    predicted = abs(sin(rise/2)/(rise/2))
    assert abs(found/predicted - 1) < 0.03
    print(f"  ramp {rise/(2*pi):.2f} periods: integrated {found:.4f}, formula {predicted:.4f}")

# Device with rough typical CoFeB/MgO parameters (SI units inside).
diameter, thickness = 30e-9, 1.5e-9
magnetization, B_K, alpha = 1.0e6, 0.35, 0.02
efficiency, current_density = 0.6, 11e10
tilt, temperature = radians(10), 300.0
exchange, resistance_area, barrier = 15e-12, 5e-12, 1e-9
gamma = const.physical_constants["electron gyromag. ratio"][0]
mu_B = const.physical_constants["Bohr magneton"][0]
torque_field = const.hbar*efficiency*current_density/(2*const.e*magnetization*thickness)
a = torque_field/B_K
overdrive = a*cos(tilt)/alpha
seed = abs(fixed_point(a, 0, tilt))
growth_rate = rate(a, 0, alpha, tilt)
ns = 1e9/(gamma*B_K)
print(f"Cell: diameter {diameter*1e9:.0f} nm, thickness {thickness*1e9:.1f} nm, "
      f"magnetization {magnetization/1e6:.1f} MA/m")
print(f"B_K {B_K*1e3:.0f} mT, alpha {alpha:.3f}, efficiency {efficiency:.1f}, "
      f"tilt {degrees(tilt):.0f} deg")
print(f"Current density: {current_density/1e10:.1f} MA/cm2")
print(f"Gyromagnetic ratio: {gamma:.4e} rad/(s T)")
print(f"Torque field a: {torque_field*1e3:.3f} mT")
print(f"Transverse torque field a sin(beta): {torque_field*sin(tilt)*1e3:.3f} mT")
print(f"Threshold torque field: {alpha*B_K/cos(tilt)*1e3:.3f} mT")
print(f"Threshold current density: {current_density/overdrive/1e10:.2f} MA/cm2")
print(f"Overdrive: {overdrive:.3f}")
print(f"Seed, full formula: {seed:.6f} rad = {degrees(seed):.4f} deg")
print(f"Seed, a sin(beta)/B_K: {a*sin(tilt):.6f} rad")
print(f"Growth rate sigma: {growth_rate.real/ns:.4f} 1/ns")
print(f"Precession period: {2*pi/growth_rate.imag*ns*1e3:.1f} ps")

# Early motion: linear solution against the full equation.
sample_ns = np.array([0.25, 0.5, 1.0, 2.0])
full = integrate(0j, a, 0, alpha, tilt, 2.0/ns*1.0001, times=sample_ns/ns)
for k, t in enumerate(sample_ns):
    linear = seed*abs(1 - np.exp(growth_rate*t/ns))
    actual = np.hypot(full.y[0, k], full.y[1, k])
    assert abs(linear/actual - 1) < 0.03
    print(f"  t {t:.2f} ns: sin(theta) integrated {actual:.5f}, linear {linear:.5f}")

# Closed-form equator time against quadrature, then against full integrations.
for angle, tolerance in ((seed, 1e-4), (0.15, 1e-2)):
    integral = quad(lambda x: 1/(sin(x)*(overdrive - cos(x))), angle, pi/2, limit=200)[0]
    assert abs(equator_time(angle, overdrive, alpha)*alpha/(1 + alpha**2)/integral - 1) < tolerance
print("Time to reach m_z = 0 from exact alignment:")
for beta in (radians(1), radians(5), tilt):
    run = integrate(0j, a, 0, alpha, beta, 2000, stop=True)
    integrated = run.t_events[0][0]
    formula = equator_time(abs(fixed_point(a, 0, beta)), a*cos(beta)/alpha, alpha)
    assert abs(formula/integrated - 1) < 0.015
    print(f"  tilt {degrees(beta):4.1f} deg: integrated {integrated*ns:.3f} ns, "
          f"formula {formula*ns:.3f} ns")
device_time = integrated
collinear = integrate(complex(sin(seed)), a*cos(tilt), 0, alpha, 0.0, 2000, stop=True)
collinear_time = collinear.t_events[0][0]
assert abs(collinear_time/device_time - 1) < 0.015
print(f"  untilted polarizer, start at seed angle: {collinear_time*ns:.3f} ns")
final_mz = integrate(0j, a, 0, alpha, tilt, 2*device_time).y[2, -1]
assert final_mz < -0.99
print(f"m_z after twice the equator time: {final_mz:.5f}")

# At overdrive 0.8 and this damping the spin settles near the displaced fixed point.
weak = 0.8*alpha/cos(tilt)
settled = integrate(0j, weak, 0, alpha, tilt, 2000)
u_end = settled.y[0, -1] + 1j*settled.y[1, -1]
u_star = fixed_point(weak, 0, tilt)
assert abs(u_end - u_star) < 0.02*abs(u_star) and settled.y[2].min() > 0.999
print(f"Overdrive 0.8: final angle {abs(u_end):.6f} rad, formula {abs(u_star):.6f} rad")

# Effects left out of the main model.
for ratio in (-0.3, 0.3):
    run = integrate(0j, a, ratio*a, alpha, tilt, 2000, stop=True)
    print(f"Field-like torque b/a {ratio:+.1f}: seed {abs(fixed_point(a, ratio*a, tilt)):.6f} rad, "
          f"equator time {run.t_events[0][0]*ns:.3f} ns")
rise_ns = 0.05
run = integrate(0j, a, 0, alpha, tilt, 2000, rise=rise_ns/ns, stop=True)
print(f"Rise time {rise_ns*1e3:.0f} ps: seed factor {abs(np.sinc(rise_ns/ns/(2*pi))):.3f}, "
      f"equator time {run.t_events[0][0]*ns:.3f} ns")

volume = pi*diameter**2/4*thickness
barrier_energy = magnetization*B_K*volume/2
stability = barrier_energy/(const.k*temperature)
thermal_angle = 1/sqrt(stability)


def boltzmann(x):
    return sin(x)*exp(-stability*sin(x)**2)


mean_square = quad(lambda x: x*x*boltzmann(x), 0, pi/2)[0]/quad(boltzmann, 0, pi/2)[0]
assert abs(mean_square*stability - 1) < 0.05   # anharmonic correction is of order 1/stability
thermal_time = equator_time(thermal_angle, overdrive, alpha)
print(f"Energy barrier: {barrier_energy/const.e:.3f} eV = {stability:.1f} kT at {temperature:.0f} K")
print(f"Thermal rms start angle: {thermal_angle:.4f} rad, {thermal_angle/seed:.1f} times the seed")
print(f"Equator time from thermal rms angle: {thermal_time*ns:.3f} ns")
print(f"Temperature where thermal rms angle equals seed: {barrier_energy*seed**2/const.k:.3f} K")

# Zero-point angle 1/sqrt(S), checked on explicit spin matrices.
small_spin = 10
projection = np.arange(small_spin, -small_spin - 1, -1.0)
raising = np.diag(np.sqrt(small_spin*(small_spin + 1) - projection[1:]*(projection[1:] + 1)), 1)
S_x, S_y = (raising + raising.T)/2, (raising - raising.T)/2j
transverse = (S_x @ S_x + S_y @ S_y)[0, 0].real
assert abs(transverse/small_spin**2 - 1/small_spin) < 1e-12
total_spin = magnetization*volume/(2*mu_B)
print(f"Zero-point rms angle: {1/sqrt(total_spin):.5f} rad (spin {total_spin:.3e})")

# First nonuniform exchange mode of a free-edged disc, by radial diagonalization.
eigenvalues = []
for points in (100, 200):
    h = 1/points
    r = (np.arange(points) + 0.5)*h
    faces = np.arange(points + 1)*h
    faces[-1] = 0.0                            # no flux through the rim
    diagonal = (faces[:-1] + faces[1:])/(h*h*r) + 1/r**2
    coupling = -faces[1:-1]/(h*h*np.sqrt(r[:-1]*r[1:]))
    matrix = np.diag(diagonal) + np.diag(coupling, 1) + np.diag(coupling, -1)
    eigenvalues.append(np.linalg.eigvalsh(matrix)[0])
assert abs(eigenvalues[1]/eigenvalues[0] - 1) < 5e-3
exchange_field = 2*exchange*eigenvalues[1]/(diameter/2)**2/magnetization
mode_threshold = alpha*(B_K + exchange_field)/cos(tilt)
assert torque_field < mode_threshold
print(f"Exchange stiffness {exchange*1e12:.0f} pJ/m; nonuniform-mode exchange field "
      f"{exchange_field*1e3:.0f} mT")
print(f"  mesh shift {abs(eigenvalues[1]/eigenvalues[0] - 1):.1e}; "
      f"nonuniform-mode threshold {mode_threshold*1e3:.2f} mT")
wall_width = pi*sqrt(exchange/(magnetization*B_K/2))
print(f"Domain-wall width: {wall_width*1e9:.1f} nm")
print(f"Oersted field at rim: {const.mu_0*current_density*diameter/4*1e3:.2f} mT")
voltage = resistance_area*current_density
print(f"Barrier: {resistance_area*1e12:.0f} ohm um2, {barrier*1e9:.1f} nm, {voltage:.2f} V, "
      f"{voltage/barrier/1e8:.1f} MV/cm")
print("done: every assertion held")
```

Output:

```
Seed / (a sin(beta)/B_K) at overdrive 2, tilt 1e-5 rad:
  alpha 0.005: integrated 1.0001, formula 1.0000
  alpha 0.020: integrated 0.9993, formula 0.9992
  alpha 0.100: integrated 0.9803, formula 0.9806
  alpha 0.500: integrated 0.7070, formula 0.7071
Seed with linear ramp / seed with sudden step, alpha 0.005:
  ramp 0.25 periods: integrated 0.9043, formula 0.9003
  ramp 0.50 periods: integrated 0.6430, formula 0.6366
  ramp 0.75 periods: integrated 0.3066, formula 0.3001
Cell: diameter 30 nm, thickness 1.5 nm, magnetization 1.0 MA/m
B_K 350 mT, alpha 0.020, efficiency 0.6, tilt 10 deg
Current density: 11.0 MA/cm2
Gyromagnetic ratio: 1.7609e+11 rad/(s T)
Torque field a: 14.481 mT
Transverse torque field a sin(beta): 2.515 mT
Threshold torque field: 7.108 mT
Threshold current density: 5.40 MA/cm2
Overdrive: 2.037
Seed, full formula: 0.007178 rad = 0.4113 deg
Seed, a sin(beta)/B_K: 0.007184 rad
Growth rate sigma: 1.2780 1/ns
Precession period: 101.9 ps
  t 0.25 ns: sin(theta) integrated 0.01688, linear 0.01688
  t 0.50 ns: sin(theta) integrated 0.00863, linear 0.00860
  t 1.00 ns: sin(theta) integrated 0.02404, linear 0.02394
  t 2.00 ns: sin(theta) integrated 0.09819, linear 0.09768
Time to reach m_z = 0 from exact alignment:
  tilt  1.0 deg: integrated 5.687 ns, formula 5.687 ns
  tilt  5.0 deg: integrated 4.494 ns, formula 4.496 ns
  tilt 10.0 deg: integrated 4.054 ns, formula 4.053 ns
  untilted polarizer, start at seed angle: 4.053 ns
m_z after twice the equator time: -0.99997
Overdrive 0.8: final angle 0.002821 rad, formula 0.002821 rad
Field-like torque b/a -0.3: seed 0.007404 rad, equator time 4.070 ns
Field-like torque b/a +0.3: seed 0.007587 rad, equator time 3.971 ns
Rise time 50 ps: seed factor 0.649, equator time 4.408 ns
Energy barrier: 1.158 eV = 44.8 kT at 300 K
Thermal rms start angle: 0.1494 rad, 20.8 times the seed
Equator time from thermal rms angle: 1.677 ns
Temperature where thermal rms angle equals seed: 0.693 K
Zero-point rms angle: 0.00418 rad (spin 5.716e+04)
Exchange stiffness 15 pJ/m; nonuniform-mode exchange field 452 mT
  mesh shift 3.6e-07; nonuniform-mode threshold 16.29 mT
Domain-wall width: 29.1 nm
Oersted field at rim: 1.04 mT
Barrier: 5 ohm um2, 1.0 nm, 0.55 V, 5.5 MV/cm
done: every assertion held
```
